# Remote-donor potential variance in a two-dimensional electron gas, with linear screening

## Form of the answer

A sheet of ionized donors, each of charge $+e$, lies at distance $d$ from a thin two-dimensional electron gas. The donors sit at independent, uniformly distributed positions with mean density $N_d$. The quantity wanted is the variance $W^2$ of an electron's potential energy in the gas, taken about its mean. The medium has permittivity $\varepsilon$ throughout; SI formulas are used.

Variances of independent contributions add, so $W^2\propto N_d$. Each contribution is quadratic in the Coulomb energy, so $W^2\propto(e^2/\varepsilon)^2$. The product $N_d(e^2/\varepsilon)^2$ is already an energy squared. Without screening, and in an infinite plane, the only length left is $d$, and a single length forms no dimensionless number. If $W^2$ were finite it would therefore be a pure number times $N_d(e^2/\varepsilon)^2$, independent of $d$. But every lateral Fourier component of the donor potential weakens as $d$ grows, so $W^2$ would have to decrease with $d$. The two statements conflict, and the unscreened variance cannot be finite.

A second length resolves the conflict. A lowest wavevector $q_0$, set by the sample size, gives a function of $q_0d$. Screening supplies a wavevector $q_s$ that belongs to the electron gas itself, and

$$W^2=N_d\left(\frac{e^2}{\varepsilon}\right)^2 f(q_sd).$$

## Variance of a sum over random donors

Let $V(\mathbf r)$ be the energy due to one donor, and let $N$ donors lie in an area $A$. For one donor, $\langle V\rangle=A^{-1}\int V\,d^2r$ and $\langle V^2\rangle=A^{-1}\int V^2d^2r$. At fixed $N$ the variance of the sum is $N(\langle V^2\rangle-\langle V\rangle^2)$. If $N$ is itself Poisson distributed with mean $N_dA$, its variance is also $N_dA$, and the changing number adds $N_dA\langle V\rangle^2$. This cancels the subtracted term:

$$W^2=N_d\int V^2\,d^2r=N_d\int\frac{d^2q}{(2\pi)^2}|V(q)|^2 .$$

The second form is Parseval's theorem for $V(\mathbf r)=\int V(q)e^{i\mathbf q\cdot\mathbf r}d^2q/(2\pi)^2$.

## Unscreened result

Put the electrons at $z=0$ and the donor at $z=d$. An electron has energy $V=-e\phi$, so Poisson's equation $\nabla^2\phi=-\rho/\varepsilon$ becomes, at lateral wavevector $q$,

$$V''-q^2V=\frac{e^2}{\varepsilon}\delta(z-d).$$

The decaying solution is $-C e^{-q|z-d|}$. Its slope jumps by $2qC$ at $z=d$, which must equal $e^2/\varepsilon$. Hence

$$V(q)=-\frac{e^2}{2\varepsilon q}e^{-qd}\quad\text{at }z=0 .$$

With $d^2q=2\pi q\,dq$ and a lower cutoff $q_0$,

$$W^2=W_0^2\int_{q_0}^\infty\frac{e^{-2qd}}{q}\,dq=W_0^2E_1(2q_0d),\qquad W_0=\frac{e^2}{2\varepsilon}\sqrt{\frac{N_d}{2\pi}},$$

where $E_1(y)=\int_y^\infty e^{-s}ds/s$. Integration by parts gives $E_1(y)=-e^{-y}\ln y+\int_y^\infty e^{-s}\ln s\,ds$. As $y\to0$ the last integral tends to $-\gamma$, with $\gamma\approx0.577$ Euler's constant, so

$$W^2\approx W_0^2\left[-\ln(2q_0d)-\gamma\right].$$

Once the sample is much larger than $d$, each further factor of ten in its size adds $W_0^2\ln10$ to the variance.

The divergence is not caused by fluctuations of the total donor charge. At the centre of a disc of radius $R$,

$$N_d\int V^2d^2r=N_d\left(\frac{e^2}{4\pi\varepsilon}\right)^2\pi\ln\left(1+\frac{R^2}{d^2}\right).$$

Fixing the number of donors subtracts $N_dA\langle V\rangle^2$. Since $\int_0^R2\pi r\,dr/\sqrt{r^2+d^2}=2\pi(\sqrt{R^2+d^2}-d)$, this term is

$$4\pi N_d\left(\frac{e^2}{4\pi\varepsilon}\right)^2\frac{(\sqrt{R^2+d^2}-d)^2}{R^2}.$$

The last fraction is below one, so the subtraction stays bounded while the logarithm grows. Charge arranged unevenly inside a neutral sample is enough to produce it.

## Linear response of the electrons

In equilibrium the local chemical potential plus $V$ is uniform. For slow variation the density change is therefore

$$\delta n=-DV,\qquad D=\frac{dn}{d\mu}.$$

For a parabolic band at zero temperature this local law holds up to $q=2k_F$, where $k_F$ is the Fermi wavevector. To see this, write $E_k=ak^2$. First-order perturbation theory mixes state $\mathbf k$ with $\mathbf k\pm\mathbf q$. The two interference terms contribute equally after integration over $\mathbf k$, and two spins give $\delta n=-\chi V$ with

$$\chi=4\,\mathrm P\!\int_{k<k_F}\frac{d^2k}{(2\pi)^2}\frac1{E_{\mathbf k+\mathbf q}-E_{\mathbf k}}
=\frac{1}{\pi^2aq}\int_0^{k_F}k\,dk\;\mathrm P\!\int_0^{2\pi}\frac{d\theta}{q+2k\cos\theta}.$$

Here P denotes the principal value. Substituting $u=\tan(\theta/2)$ turns the angular integral into

$$\mathrm P\!\int_{-\infty}^{\infty}\frac{2\,du}{(q+2k)+(q-2k)u^2}.$$

For $2k<q$ it equals $2\pi/\sqrt{q^2-4k^2}$. For $2k>q$ the integrand is proportional to $1/(c^2-u^2)$ with real $c$. Its antiderivative, $(2c)^{-1}\ln|(c+u)/(c-u)|$, vanishes at both ends, so the principal value is zero. When $q<2k_F$, only $k<q/2$ contributes:

$$\chi=\frac{2}{\pi aq}\int_0^{q/2}\frac{k\,dk}{\sqrt{q^2-4k^2}}=\frac2{\pi aq}\,\frac q4=\frac1{2\pi a}=D .$$

The last equality follows from $n=k_F^2/2\pi$ and $E_F=ak_F^2$. When $q>2k_F$ the upper limit is $k_F$, and $\chi=D[1-\sqrt{1-(2k_F/q)^2}]$. The factor $e^{-2qd}$ suppresses that region when $4k_Fd\gg1$.

## Screened result

The induced electrons carry charge $-e\,\delta n$ at $z=0$. By the same slope condition they add $+(e^2/2\varepsilon q)\delta n$ to $V$:

$$V=-\frac{e^2}{2\varepsilon q}e^{-qd}-\frac{e^2D}{2\varepsilon q}V .$$

Collecting $V$ and multiplying by $q$ gives

$$V(q)=-\frac{e^2}{2\varepsilon}\frac{e^{-qd}}{q+q_s},\qquad q_s=\frac{e^2D}{2\varepsilon}.$$

As $q\to0$, $V(q)\to-1/D$, which is finite. The variance is

$$W^2=W_0^2\int_0^\infty\frac{q\,e^{-2qd}}{(q+q_s)^2}dq .$$

At small $q$ the integrand is now $q/q_s^2$ where it was $1/q$. The integral converges at its lower end for every $D>0$, and the logarithmic divergence is gone.

Set $t=2qd$ and $x=2q_sd$. The powers of $2d$ cancel, leaving

$$W^2=W_0^2F(x),\qquad F(x)=\int_0^\infty\frac{t\,e^{-t}}{(t+x)^2}dt .$$

Split the fraction as $t/(t+x)^2=1/(t+x)-x/(t+x)^2$. The substitution $s=t+x$ gives $\int_0^\infty e^{-t}dt/(t+x)=e^xE_1(x)$. Integration by parts gives $\int_0^\infty e^{-t}dt/(t+x)^2=1/x-e^xE_1(x)$. Therefore

$$F(x)=(1+x)e^xE_1(x)-1 .$$

**Strong screening or a distant sheet, $x\gg1$.** Expand $(t+x)^{-2}=x^{-2}(1-2t/x+3t^2/x^2-\dots)$ and use $\int_0^\infty t^me^{-t}dt=m!$:

$$F\approx\frac1{x^2}\left(1-\frac4x+\frac{18}{x^2}\right).$$

At leading order $W=W_0/x$. Since $e^2/(2\varepsilon q_s)=1/D$,

$$W\approx\frac1{Dd}\sqrt{\frac{N_d}{8\pi}} .$$

The permittivity has cancelled: a weaker Coulomb force weakens the donor potential and the screening alike. Because $(t+x)^2>x^2$ for $t>0$, this expression is an upper bound on the model's $W$ at every $x$.

**Weak screening or a close sheet, $x\ll1$.** The small-argument form of $E_1$ gives $F\approx-\ln x-\gamma-1$. Comparison with $-\ln(2q_0d)-\gamma$ shows that screening acts as a lower cutoff $q_0=2.718\,q_s$, the factor being the base of natural logarithms.

In code, $e^xE_1(x)$ should come from a scaled exponential-integral routine, since $e^x$ overflows at large $x$. The closed form also subtracts nearly equal numbers there, with a relative rounding error of order $x^2$ times machine precision. The series or direct quadrature avoids this.

## Other ways to lose the logarithm

Screening by the electron gas is sufficient but not necessary. Let a surface lie at distance $h$ from the electrons, beyond the donors. It adds an image of relative strength $s$ to each charge, and the derivation above becomes

$$V(q)=-\frac{e^2}{2\varepsilon}\,\frac{e^{-qd}+s\,e^{-q(2h-d)}}{q+q_s(1+s\,e^{-2qh})}.$$

A grounded metal requires $V=0$ at the surface, so $s=-1$. With $q_s=0$ the potential then tends to $-(e^2/\varepsilon)(h-d)$ as $q\to0$, and the variance is finite. At a free surface, let the potential outside be $1+s$ times that of the original charge. Continuity of the normal displacement requires $\varepsilon_r(1-s)=1+s$, so $s=(\varepsilon_r-1)/(\varepsilon_r+1)$, where $\varepsilon_r$ is the relative permittivity. With this positive image the unscreened logarithm survives, and its coefficient is multiplied by $(1+s)^2$.

Correlations between donors multiply the integrand by the structure factor $S(q)=N^{-1}\langle|\sum_j e^{i\mathbf q\cdot\mathbf R_j}|^2\rangle$, with $\mathbf R_j$ the donor positions and $q\neq0$. Independent positions give $S=1$. The logarithm survives if $S$ tends to a nonzero constant as $q\to0$, and disappears if $S\propto q^2$.

## Worked example: an InSb quantum well

The parameters are rough values for a remotely doped InSb well at low temperature: band-edge mass $0.014\,m_0$, with $m_0$ the free-electron mass, gap $E_g=235$ meV and $\varepsilon_r=17$. The well is 20 nm wide and the spacer 20 nm thick, so $d=30$ nm to the well centre. The electron density is $n=3\times10^{11}$ cm$^{-2}$ and the ionized donor density $N_d=5\times10^{11}$ cm$^{-2}$. The remaining donor electrons are assumed to sit at the surface, whose own disorder is left out.

InSb is strongly nonparabolic, so $D$ must be taken at the Fermi level. The two-band dispersion $E(1+E/E_g)=ak^2$, with $a=\hbar^2/(2\times0.014\,m_0)=2721$ meV nm², has the solution

$$E=\frac{E_g}2\left(\sqrt{1+\frac{4ak^2}{E_g}}-1\right).$$

Hard walls and the Fermi circle give $k^2=(\pi/20)^2+2\pi(0.003)=0.0435$ nm$^{-2}$, hence $E=86.6$ meV above the bulk band edge. The lowest subband starts at 54.5 meV, so $E_F=32.1$ meV. The second starts at 159.9 meV and is empty.

Differentiating the dispersion gives $(1+2E/E_g)\,dE=a\,d(k^2)$. With $dn=d(k^2)/2\pi$,

$$D=\frac{1+2E/E_g}{2\pi a}=1.016\times10^{-4}\ \text{meV}^{-1}\text{nm}^{-2}.$$

This corresponds to a mass of $0.0243\,m_0$. With $e^2/2\varepsilon=532$ meV nm,

$$q_s=532\times1.016\times10^{-4}=0.0541\ \text{nm}^{-1},\qquad x=2q_sd=3.24,$$

$$W_0=532\sqrt{0.005/2\pi}=15.0\ \text{meV},\qquad W=15.0\sqrt{0.0432}=3.12\ \text{meV}.$$

The large-$x$ expression gives 4.63 meV. It is a valid bound but a poor value here, because $x$ is only about 3.

The effect of sample size $L$ follows from starting both integrals at $q_0=2\pi/L$, the screened one by numerical quadrature:

| $L$ (µm) | unscreened $W$ (meV) | screened $W$ (meV) |
|---|---|---|
| 1 | 12.9 | 2.95 |
| 10 | 24.8 | 3.12 |
| 100 | 33.6 | 3.12 |
| 1000 | 40.6 | 3.12 |

Over the last decade the unscreened $W^2/W_0^2$ grows by 2.299, close to $\ln10=2.303$. With this cutoff the unscreened $W$ exceeds the Fermi energy at 100 µm. For $L\gg d$ the growth per decade does not depend on how the sample size enters, but the values do: the disc formulas above, with diameter $L$, give 15.3 meV at 1 µm and 35.0 meV at 100 µm for a fixed donor number, and 34.0 meV already at 10 µm for a Poisson-distributed number. The screened value has settled by 10 µm.

## Validity of linear screening

The rms density fluctuation is $DW=3.2\times10^{10}$ cm$^{-2}$, about a tenth of $n$, and $W/E_F=0.10$. For a constant density of states, $n=DE_F$ and the two ratios coincide. The local relation between density and potential is then linear until $V$ reaches $E_F$ and the gas is locally empty. Nonparabolicity changes $D$ over an energy $W$ by the fraction $2W/(E_g+2E)=0.015$.

The upper bound on $W$ gives $DW<\sqrt{N_d/8\pi}/d=4.7\times10^{10}$ cm$^{-2}$ for this donor sheet, whatever the value of $D$, as long as the gas has zero thickness and no surface is near. The well thickness, or a free surface 50 nm from the well centre (both treated below), raises this limit to about $5.5\times10^{10}$ cm$^{-2}$, and the two together to $6.3\times10^{10}$ cm$^{-2}$. Linear screening is thus safe for $n$ well above this density. As $n$ falls towards it, depleted regions can form and the formula for $W$ loses its basis.

## Corrections for a real well

Each number below restores one effect with the other settings held fixed, and is to be compared with 3.12 meV.

**Well thickness.** Let $p(z)$ be the hard-wall ground-state density, proportional to $\cos^2(\pi z/w)$ for well width $w$. Averaging the potential over $p$ multiplies the donor term by $\int p\,e^{qz}dz$ and $q_s$ by $\iint p(z)p(z')e^{-q|z-z'|}dz\,dz'$. Numerical integration gives 3.33 meV; doubling the mesh from 100 to 200 points moves this by $2\times10^{-5}$ meV.

**Soft walls.** These lower the confinement energy and with it the mass. With no confinement energy at all, the electrons at the Fermi circle still lie 43 meV above the band edge. The mass there gives 3.69 meV, an upper limit for this effect.

**Temperature.** Here $D=dn/d\mu$ is evaluated at fixed $n$ with Fermi functions for the three lowest hard-wall subbands, all treated as one sheet. The result is 3.14 meV at 77 K. At 300 K, $D$ falls to 0.74 of its cold value and $W$ rises to 3.84 meV. These figures keep the low-temperature gap and band-edge mass. Narrowing the gap to about 174 meV at 300 K, with the mass reduced in proportion, gives about 3.9 meV. Electrons thermally excited into the donor layer, which can matter at 300 K when the barriers are low, are left out.

**Exchange.** The exchange energy at the Fermi circle is $-(e^2/2\varepsilon)\int d^2k'/[(2\pi)^2|\mathbf k-\mathbf k'|]$ over the occupied disc. In polar coordinates about $\mathbf k$ the integral of $1/|\mathbf k-\mathbf k'|$ is $\int_{-\pi/2}^{\pi/2}2k_F\cos\theta\,d\theta=4k_F$, so $\mu_x=-(e^2/2\varepsilon)k_F/\pi^2$. With $dk_F/dn=\pi/k_F$, $D\,d\mu_x/dn=-q_s/(\pi k_F)=-0.125$. Replacing $D$ by $D/(1-0.125)$ gives 2.83 meV. This holds for a sheet of zero thickness. Averaging the exchange interaction over the hard-wall density halves the term to 0.063, and $W$ is then 2.98 meV. Correlation among the electrons is left out.

**Surface or gate.** At $h=50$ nm a free surface gives 3.80 meV and a metal gate 2.01 meV. The gate without electron screening gives 6.27 meV, finite as derived above. If the $2\times10^{11}$ cm$^{-2}$ electrons at the free surface were also placed at random, they would contribute 2.1 meV on their own, and adding the variances would raise 3.80 meV to about 4.35 meV.

**Donor correlations.** Take the model structure factor $S=1-\exp(-q^2/4\pi N_d)$, which suppresses density fluctuations at wavelengths long compared with the donor spacing but has no peaks of the kind a lattice would give. The screened value drops to 0.37 meV, and the unscreened one is finite at 0.99 meV.

The example is meant to resemble InSb wells between AlInSb barriers, and its inputs are rough typical values, not a fit to one structure. The assumption that matters most is the randomness of the donors. Where there are more donor sites than ionized donors, charge that can redistribute among them before it freezes would be partly ordered, and the model structure factor shows that suppressing the long-wavelength donor fluctuations can lower $W$ by a factor of about eight. Without knowledge of the donor arrangement, 3 meV is an estimate for independent donors, not a prediction for a particular wafer. The other corrections also act together. With well thickness, the mass for barriers 150 meV high, and exchange all included, and the hard-wall density kept, $W$ is about 4.2 meV under a free surface and 2.3 meV under a metal gate. Letting the density spread into these barriers raises the two values to about 4.4 and 2.4 meV. The choice of matching condition at the barrier moves these figures by up to 0.1 meV, and none of them includes disorder of the surface charge.

Numbers in the example were calculated in double precision.
